# Mean and second moment of the squared Wigner d-functions: a program that tests the result

```python
"""
Result under test: for P(m') = d^j_{m'm}(beta)^2 at fixed j and m,
    sum P = 1,  sum m' P = m cos(beta),
    sum m'^2 P = m^2 cos^2(beta) + (j(j+1) - m^2) sin^2(beta) / 2.
Symbols: j, m, m' angular momentum quantum numbers (hbar = 1), beta the
rotation angle about y, d^j_{m'm} = <j m'| exp(-i beta J_y) |j m>.
The d-functions come from Wigner's explicit factorial sum, which makes no
use of the operator argument behind the moment formulas.
Basis order everywhere: m = j, j-1, ..., -j.
"""
from math import factorial, sqrt, sin, cos, pi, radians
import numpy as np
from scipy.linalg import expm


def m_values(two_j):
    return np.arange(two_j, -two_j - 1, -2) / 2.0


def wigner_d(two_j, beta):
    """Matrix d[m', m] from the explicit factorial sum."""
    c, s = cos(beta / 2), sin(beta / 2)
    n = two_j + 1
    d = np.zeros((n, n))
    for row in range(n):
        for col in range(n):
            # j+m' = two_j-row, j-m' = row, j+m = two_j-col, j-m = col
            shift = col - row                       # m' - m
            root = sqrt(factorial(two_j - row) * factorial(row)
                        * factorial(two_j - col) * factorial(col))
            for k in range(max(0, -shift), min(two_j - col, row) + 1):
                denom = (factorial(two_j - col - k) * factorial(k)
                         * factorial(shift + k) * factorial(row - k))
                d[row, col] += ((-1) ** (shift + k) * root / denom
                                * c ** (two_j - shift - 2 * k)
                                * s ** (shift + 2 * k))
    return d


def spin_matrices(two_j):
    j, m = two_j / 2, m_values(two_j)
    jplus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return (jplus + jplus.T) / 2, (jplus - jplus.T) / 2j, np.diag(m)


def second_moment_formula(j, m, beta):
    return (m * cos(beta)) ** 2 + (j * (j + 1) - m * m) * sin(beta) ** 2 / 2


# Moments, operator rotation and expectation values for all j up to 6
worst = 0.0
cases = 0
for two_j in range(0, 13):
    j, m = two_j / 2, m_values(two_j)
    jx, jy, jz = spin_matrices(two_j)
    assert np.allclose(jx @ jy - jy @ jx, 1j * jz, atol=1e-12)
    assert np.allclose(np.diag(jx), 0, atol=1e-12)
    assert np.allclose(np.diag(jz @ jx + jx @ jz), 0, atol=1e-12)
    assert np.allclose(np.diag(jx @ jx), (j * (j + 1) - m**2) / 2, atol=1e-12)
    for beta in (0.0, 0.37, 1.1, pi / 2, 2.6, pi, 4.0):
        d = wigner_d(two_j, beta)
        rotation = expm(-1j * beta * jy)
        assert np.allclose(d, rotation, atol=1e-10)
        rotated_jz = rotation.conj().T @ jz @ rotation
        assert np.allclose(rotated_jz, jz * cos(beta) - jx * sin(beta),
                           atol=1e-10)
        prob = d**2
        for col, m0 in enumerate(m):
            errors = (prob[:, col].sum() - 1,
                      m @ prob[:, col] - m0 * cos(beta),
                      m**2 @ prob[:, col] - second_moment_formula(j, m0, beta))
            worst = max(worst, max(abs(e) for e in errors))
            cases += 1
assert worst < 1e-10

# Worked example
two_j, m0, degrees = 4, 1, 60
j, beta = two_j / 2, radians(degrees)
m = m_values(two_j)
d = wigner_d(two_j, beta)
column = int(np.where(m == m0)[0][0])
amplitude = d[:, column]
prob = amplitude**2


def ladder(mp):
    return sqrt(j * (j + 1) - mp * (mp + 1))


# Downward recurrence from the eigenvector equation, starting with c_2 = 1
ratio = np.zeros(two_j + 1)
ratio[0] = 1.0
for i in range(two_j):
    above = ladder(m[i]) * ratio[i - 1] if i > 0 else 0.0
    ratio[i + 1] = (-(m[i] * cos(beta) - m0) * ratio[i] * 2 / sin(beta)
                    - above) / ladder(m[i] - 1)
last_row = ((m[-1] * cos(beta) - m0) * ratio[-1]
            + sin(beta) / 2 * ladder(m[-1]) * ratio[-2])
norm = ratio @ ratio
assert abs(last_row) < 1e-12
assert np.allclose(ratio**2 / norm, prob, atol=1e-12)
assert prob[column] < 1e-12          # original m is never found at 60 degrees

mean, second, third = (float(m**k @ prob) for k in (1, 2, 3))
mean_formula = m0 * cos(beta)
second_formula = second_moment_formula(j, m0, beta)
variance = float((m - mean) ** 2 @ prob)
assert abs(mean - mean_formula) < 1e-12
assert abs(second - second_formula) < 1e-12
assert abs(variance - (j * (j + 1) - m0**2) * sin(beta)**2 / 2) < 1e-12

# Classical cone: average over a uniform azimuth
phi = 2 * pi * np.arange(360) / 360
projection = (m0 * cos(beta)
              + sqrt(j * (j + 1) - m0**2) * sin(beta) * np.cos(phi))
cone = [float(np.mean(projection**k)) for k in (1, 2, 3)]
assert abs(cone[0] - mean) < 1e-12 and abs(cone[1] - second) < 1e-12
assert abs(cone[2] - third) > 0.1

# Superposition (|2,1> + |2,0>)/sqrt(2): the J_x term no longer vanishes
jx, jy, jz = spin_matrices(two_j)
state = np.zeros(two_j + 1)
state[1] = state[2] = 1 / sqrt(2)
sup_jz, sup_jx = float(state @ jz @ state), float(state @ jx @ state)
sup_mean = float(m @ (d @ state) ** 2)
assert abs(sup_mean - (sup_jz * cos(beta) - sup_jx * sin(beta))) < 1e-12
assert abs(sup_mean - sup_jz * cos(beta)) > 0.1

print(f"general test: largest j = {12 / 2:.0f}, cases (j, m, beta) = {cases}")
print(f"general test: largest error below 1e-10: {worst < 1e-10}")
print(f"example: j = {j:.0f}, m = {m0}, beta = {degrees} degrees")
print(f"cos(beta) = {cos(beta):.6f}, sin(beta) = {sin(beta):.6f}")
print("m', recurrence c (c_2 = 1), d-function, probability (no units):")
for mp, r, a, p in zip(m, ratio, amplitude, prob):
    r, a = round(float(r), 6) + 0.0, round(float(a), 6) + 0.0
    print(f"  {mp:+.0f}  {r:+.6f}  {a:+.6f}  {p:.6f}")
print(f"sum of squared recurrence c = {norm:.6f}")
print(f"left-over row m' = -2 is zero within 1e-12: {abs(last_row) < 1e-12}")
print(f"sum of probabilities = {prob.sum():.6f}")
print(f"mean, direct sum = {mean:.6f} hbar")
print(f"mean, formula = {mean_formula:.6f} hbar")
print(f"second moment, direct sum = {second:.6f} hbar^2")
print(f"second moment, formula = {second_formula:.6f} hbar^2")
print(f"  part m^2 cos^2 = {(m0 * cos(beta))**2:.6f} hbar^2")
print(f"  part with sin^2 = {second_formula - mean_formula**2:.6f} hbar^2")
print(f"variance, direct sum = {variance:.6f} hbar^2")
print(f"standard deviation = {sqrt(variance):.6f} hbar")
print(f"classical cone: mean = {cone[0]:.6f} hbar")
print(f"classical cone: second moment = {cone[1]:.6f} hbar^2")
print(f"third moment, quantum = {third:.6f} hbar^3")
print(f"third moment, classical cone = {cone[2]:.6f} hbar^3")
print(f"superposition: <J_z> before rotation = {sup_jz:.6f} hbar")
print(f"superposition: <J_x> before rotation = {sup_jx:.6f} hbar")
print(f"superposition: <J_z> cos(beta) = {sup_jz * cos(beta):.6f} hbar")
print(f"superposition: mean after rotation = {sup_mean:.6f} hbar")
print("no test failed")
```

Output:

```
general test: largest j = 6, cases (j, m, beta) = 637
general test: largest error below 1e-10: True
example: j = 2, m = 1, beta = 60 degrees
cos(beta) = 0.500000, sin(beta) = 0.866025
m', recurrence c (c_2 = 1), d-function, probability (no units):
  +2  +1.000000  -0.649519  0.421875
  +1  +0.000000  +0.000000  0.000000
  +0  -0.816497  +0.530330  0.281250
  -1  -0.769800  +0.500000  0.250000
  -2  -0.333333  +0.216506  0.046875
sum of squared recurrence c = 2.370370
left-over row m' = -2 is zero within 1e-12: True
sum of probabilities = 1.000000
mean, direct sum = 0.500000 hbar
mean, formula = 0.500000 hbar
second moment, direct sum = 2.125000 hbar^2
second moment, formula = 2.125000 hbar^2
  part m^2 cos^2 = 0.250000 hbar^2
  part with sin^2 = 1.875000 hbar^2
variance, direct sum = 1.875000 hbar^2
standard deviation = 1.369306 hbar
classical cone: mean = 0.500000 hbar
classical cone: second moment = 2.125000 hbar^2
third moment, quantum = 2.750000 hbar^3
third moment, classical cone = 2.937500 hbar^3
superposition: <J_z> before rotation = 0.500000 hbar
superposition: <J_x> before rotation = 1.224745 hbar
superposition: <J_z> cos(beta) = 0.250000 hbar
superposition: mean after rotation = -0.810660 hbar
no test failed
```
